# Equilibrium oxygen vacancy concentration from a formation free energy: test program

```python
"""Equilibrium vacancy concentration on a lattice of equivalent sites.

Result under test: n = N / (1 + exp(G/kT)), close to N exp(-G/kT) when
dilute; about 5e17 cm^-3 for N = 5.8e22 cm^-3, G = 1.0 eV, T = 1000 K.
N: oxygen sites per cm^3; n: vacancies per cm^3; T: temperature;
k: Boltzmann constant; G: formation free energy of one vacancy at a given
site, without the configurational entropy of choosing the site.
Vacancies do not interact, and the oxygen reservoir is fixed.
"""
from itertools import product
import math

import mpmath as mp
import numpy as np
from scipy.constants import e, k
from scipy.special import gammaln

mp.mp.dps = 60

site_density = 5.8e22       # cm^-3
formation_G = 1.0           # eV
temperature = 1000.0        # K
k_eV = k / e                # eV/K
kT = k_eV * temperature     # eV


def vacant_fraction(reduced_G):
    """Derived formula for the vacant fraction; reduced_G = G/kT."""
    return 1.0 / (1.0 + math.exp(reduced_G))


def log_arrangements(sites, vacancies):
    """Logarithm of the binomial coefficient, in high precision."""
    return (mp.loggamma(sites + 1) - mp.loggamma(vacancies + 1)
            - mp.loggamma(sites - vacancies + 1))


def configurational_gain(vacancies):
    """kT times the slope of ln(arrangements), in eV per vacancy, for 1 cm^3."""
    sites = mp.mpf(site_density)
    return kT * (log_arrangements(sites, vacancies + 1)
                 - log_arrangements(sites, vacancies - 1)) / 2


def minimize_free_energy(G):
    """Vacancies in 1 cm^3 at zero free-energy slope, by bisection in ln n."""
    low, high = mp.log(mp.mpf(10)**10), mp.log(mp.mpf(5) * 10**22)
    for _ in range(100):
        middle = (low + high) / 2
        if G - configurational_gain(mp.exp(middle)) < 0:
            low = middle
        else:
            high = middle
    return mp.exp((low + high) / 2)


# Full enumeration of a small crystal, far from the dilute limit.
small_sites, small_reduced_G = 12, 0.7
partition_sum = vacancy_sum = 0.0
for configuration in product((0, 1), repeat=small_sites):
    count = sum(configuration)
    weight = math.exp(-small_reduced_G * count)
    partition_sum += weight
    vacancy_sum += count * weight
small_fraction = vacancy_sum / partition_sum / small_sites
small_formula = vacant_fraction(small_reduced_G)
small_dilute = math.exp(-small_reduced_G)
assert abs(small_fraction - small_formula) < 1e-12
assert abs(small_dilute / small_fraction - 1) > 0.1

# Distribution of the vacancy number on ten million sites at the actual G/kT.
reduced_G = formation_G / kT
fraction = vacant_fraction(reduced_G)
many_sites = 10**7
numbers = np.arange(1001)
log_weights = (gammaln(many_sites + 1) - gammaln(numbers + 1)
               - gammaln(many_sites - numbers + 1) - reduced_G * numbers)
weights = np.exp(log_weights - log_weights.max())
weights /= weights.sum()
mean_number = float(np.sum(numbers * weights))
variance = float(np.sum((numbers - mean_number)**2 * weights))
most_probable = int(numbers[np.argmax(weights)])
# Tolerances allow for rounding in log-gamma values of order 1e8.
assert abs(mean_number / (many_sites * fraction) - 1) < 1e-6
assert abs(variance / (many_sites * fraction * (1 - fraction)) - 1) < 1e-6
assert most_probable == math.floor((many_sites + 1) * fraction)

# Free-energy minimum at the real site density against the formulas.
n_minimum = minimize_free_energy(formation_G)
n_full = site_density * fraction
boltzmann_factor = math.exp(-reduced_G)
n_dilute = site_density * boltzmann_factor
dilute_error = float(n_dilute / n_minimum - 1)
assert abs(float(n_minimum / n_full - 1)) < 1e-10
assert abs(dilute_error / boltzmann_factor - 1) < 1e-6
assert 4.5e17 < n_minimum < 5.5e17

# The gain from configurational entropy balances G at the formula's n.
gain = float(configurational_gain(mp.mpf(n_full)))
assert abs(gain - formation_G) < 1e-10
assert configurational_gain(mp.mpf(0.99 * n_full)) > formation_G
assert configurational_gain(mp.mpf(1.01 * n_full)) < formation_G

# Sensitivity to the formation free energy.
n_low_G = minimize_free_energy(0.9)
n_high_G = minimize_free_energy(1.1)
factor = math.exp(0.1 / kT)
# The tolerance covers the small departure from the dilute limit.
assert abs(float(n_low_G / n_minimum) / factor - 1) < 1e-4
assert abs(float(n_minimum / n_high_G) / factor - 1) < 1e-4

cm_to_nm = 1e7
site_length = site_density**(-1 / 3) * cm_to_nm
vacancy_length = n_full**(-1 / 3) * cm_to_nm
fluctuation = math.sqrt((1 - fraction) / n_full)

print(f"Oxygen site density N: {site_density:.2e} cm^-3")
print(f"Formation free energy G: {formation_G:.1f} eV")
print(f"Temperature T: {temperature:.0f} K")
print(f"Boltzmann constant k: {k_eV:.6e} eV/K")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"Ratio G/kT: {reduced_G:.4f} (no unit)")
print(f"log10 of exp(-G/kT): {-reduced_G / math.log(10):.4f} (no unit)")
print(f"Boltzmann factor exp(-G/kT): {boltzmann_factor:.4e} (no unit)")
print(f"n, dilute formula: {n_dilute:.6e} cm^-3")
print(f"n, full formula: {n_full:.6e} cm^-3")
print(f"n, free-energy minimum: {float(n_minimum):.6e} cm^-3")
print(f"Relative excess of dilute formula: {dilute_error:.3e} (no unit)")
print(f"Sites per vacancy: {1 / fraction:.4e} (no unit)")
print(f"Configurational gain at equilibrium: {gain:.6f} eV per vacancy")
print(f"Length N^(-1/3): {site_length:.3f} nm")
print(f"Length n^(-1/3): {vacancy_length:.2f} nm")
print(f"Relative fluctuation of n in 1 cm^3: {fluctuation:.2e} (no unit)")
print(f"n for G = 0.9 eV: {float(n_low_G):.3e} cm^-3")
print(f"n for G = 1.1 eV: {float(n_high_G):.3e} cm^-3")
print(f"Factor in n per 0.1 eV: {factor:.3f} (no unit)")
print(f"Small crystal, sites: {small_sites} (count)")
print(f"Small crystal, G/kT: {small_reduced_G:.1f} (no unit)")
print(f"Small crystal, enumerated fraction: {small_fraction:.4f} (no unit)")
print(f"Small crystal, full formula: {small_formula:.4f} (no unit)")
print(f"Small crystal, dilute formula: {small_dilute:.4f} (no unit)")
print(f"Larger crystal, sites: {many_sites:.0e} (count)")
print(f"Larger crystal, mean vacancies: {mean_number:.3f} (count)")
print(f"Larger crystal, variance: {variance:.3f} (count squared)")
print(f"Larger crystal, most probable number: {most_probable} (count)")
print("PASS")
```

Output:

```
Oxygen site density N: 5.80e+22 cm^-3
Formation free energy G: 1.0 eV
Temperature T: 1000 K
Boltzmann constant k: 8.617333e-05 eV/K
Thermal energy kT: 0.086173 eV
Ratio G/kT: 11.6045 (no unit)
log10 of exp(-G/kT): -5.0398 (no unit)
Boltzmann factor exp(-G/kT): 9.1248e-06 (no unit)
n, dilute formula: 5.292365e+17 cm^-3
n, full formula: 5.292317e+17 cm^-3
n, free-energy minimum: 5.292317e+17 cm^-3
Relative excess of dilute formula: 9.125e-06 (no unit)
Sites per vacancy: 1.0959e+05 (no unit)
Configurational gain at equilibrium: 1.000000 eV per vacancy
Length N^(-1/3): 0.258 nm
Length n^(-1/3): 12.36 nm
Relative fluctuation of n in 1 cm^3: 1.37e-09 (no unit)
n for G = 0.9 eV: 1.689e+18 cm^-3
n for G = 1.1 eV: 1.658e+17 cm^-3
Factor in n per 0.1 eV: 3.191 (no unit)
Small crystal, sites: 12 (count)
Small crystal, G/kT: 0.7 (no unit)
Small crystal, enumerated fraction: 0.3318 (no unit)
Small crystal, full formula: 0.3318 (no unit)
Small crystal, dilute formula: 0.4966 (no unit)
Larger crystal, sites: 1e+07 (count)
Larger crystal, mean vacancies: 91.247 (count)
Larger crystal, variance: 91.246 (count squared)
Larger crystal, most probable number: 91 (count)
PASS
```
